# Why more vacuum does not converge a charged slab calculation

A defect in an oxide surface has lost two electrons. To compute its energy from first principles, one builds a slab that contains the defect, leaves some vacuum above it, and repeats the cell periodically in all three directions. A periodic array of charged cells has no finite electrostatic energy, so a uniform charge of opposite sign is spread through the whole cell, vacuum included. How much vacuum is enough?

The natural answer is to add vacuum until the energy stops changing. It has good grounds. Adding vacuum moves the periodic images apart, and it also thins the background, whose density falls as the inverse of the cell height. For a neutral slab the recipe works. For a charged one it fails: at fixed lateral area the energy grows linearly with vacuum thickness, without limit, for as long as the charge stays on the slab.

## The field that does not fade

Let the cell have lateral area $A$ and height $L$ along $z$, and let the slab carry net charge $q$, so that $\sigma=q/A$. The background has density $-q/(AL)$. The electrostatic potential is periodic and its cell average is set to zero.

Take first a thin uniform sheet at $z=0$. By symmetry half of its flux leaves on each side. Going upward, the background removes flux at a constant rate, so for $0<z<L$

$$
\mathcal E(z)=\frac{\sigma}{\varepsilon_0}\left(\frac12-\frac zL\right).
$$

The field vanishes at mid-vacuum and reaches $-\sigma/2\varepsilon_0$ at the next image. Its energy per area is

$$
\frac{E}{A}=\frac{\varepsilon_0}{2}\int_0^L\mathcal E^2dz
=\frac{\sigma^2}{2\varepsilon_0}\,L\int_0^1\left(\frac12-u\right)^2du
=\frac{\sigma^2L}{24\varepsilon_0},
$$

because the last integral equals $1/12$. The fault in the intuition is now visible. The background becomes thinner, but its total charge stays $-q$. The field next to the slab stays $\sigma/2\varepsilon_0$, and the same profile is stretched over a longer distance.

## Any charge distribution in the slab

A real slab has nuclei, electrons and a localized defect. Let $\lambda(z)$ be its total charge density averaged over the lateral plane, with $\int\lambda\,dz=\sigma$.

The potential $g(z)$ of a unit sheet with its background obeys $g''=1/(\varepsilon_0L)$ away from the sheet, and its slope just above the sheet is $-1/(2\varepsilon_0)$. Therefore

$$
g(z)=\frac1{\varepsilon_0}\left(c-\frac{|z|}2+\frac{z^2}{2L}\right),\qquad |z|\le L .
$$

Over the period $|z|\le L/2$ the mean of $|z|/2$ is $L/8$ and that of $z^2/(2L)$ is $L/24$. Zero average thus requires $c=L/8-L/24=L/12$.

The uniform background contributes nothing to $\frac12\int\rho\phi$, since it multiplies the average potential. What remains is

$$
\frac EA=\frac12\iint\lambda(z)\lambda(z')\,g(z-z')\,dz\,dz'.
$$

Define $p=\int z\lambda\,dz$ and $M=\int z^2\lambda\,dz$. Expanding the square gives $\iint\lambda\lambda'(z-z')^2=2\sigma M-2p^2$, and hence

$$
\frac EA=\frac{\sigma^2L}{24\varepsilon_0}
-\frac1{4\varepsilon_0}\iint\lambda\lambda'|z-z'|\,dz\,dz'
+\frac{\sigma M-p^2}{2\varepsilon_0L}.
$$

The middle term does not depend on $L$. For a neutral slab $\sigma=0$, and the $L$ dependence left is $-p^2/(2\varepsilon_0L)$, which fades. This is the case in which the belief is right.

Lateral variations of the charge have wavevectors $k\neq0$. A charge wave and its images, summed as a geometric series, give the kernel

$$
\frac1{2\varepsilon_0k}\left[e^{-k|z|}+\frac{2\cosh kz}{e^{kL}-1}\right].
$$

Its dependence on $L$ dies exponentially. The lateral shape of the defect therefore cannot cancel the linear term.

## Self-consistency does not help

The electrons rearrange when $L$ changes, but the linear term contains the total charge alone. For densities confined to the slab, and up to exponentially small terms,

$$
E(L)=\frac{q^2L}{24\varepsilon_0A}+\min_{\text{density}}\left\{F_\infty+\frac{A(\sigma M-p^2)}{2\varepsilon_0L}\right\},
$$

where $F_\infty$ holds the kinetic, exchange-correlation and $L$-independent electrostatic energy. The first term is the same for every allowed density, so it stands outside the minimization. The minimum tends to a constant $E_\infty$. The $1/L$ term acts as a weak perturbation: its first-order effect is its value in the unperturbed density, and relaxation enters at order $L^{-2}$.

A self-consistent Hartree slab with one occupied subband tests this. In atomic units, where $1/(24\varepsilon_0)=\pi/6$, it has positive charge 0.020 and electron charge 0.015 per square bohr, so $\sigma=0.005$. Between $L=60$ and 120 bohr the linear law predicts a rise of $(\pi/6)(0.005)^2(60)=7.854\times10^{-4}$ hartree/bohr². The computed rise is $7.856\times10^{-4}$.

Adding the $1/L$ term, with $M$ taken from the density at 120 bohr, gives $7.853\times10^{-4}$, slightly farther from the computed value. The sign of this discrepancy follows from the minimization. For each fixed density the braces are a straight line in $1/L$, so their minimum lies below the tangent drawn at 120 bohr. The energy at 60 bohr is then lower than the tangent predicts, and the rise is larger. In this slab $M$ is small and changes sign, from $-2.1\times10^{-3}$ at 60 bohr to $+0.3\times10^{-3}$ at 120 bohr and about $+2.5\times10^{-3}$ at infinite $L$. At 60 bohr the $1/L$ and $1/L^2$ terms are each about $10^{-6}$ and of opposite sign. The example therefore confirms the linear law to about 0.1 %, but it does not test the $1/L$ term.

## Nor does the dielectric constant

One might hope that a polarizable slab screens the effect. Let it have thickness $w$ and relative permittivity $\varepsilon$, with the charge on its central plane. The displacement is fixed by the charge and background, $D=\sigma(\frac12-z/L)$, and the energy density is $D^2/(2\varepsilon_0\varepsilon)$. Relative to vacuum, the slab lowers the energy per area by

$$
\frac{\sigma^2}{2\varepsilon_0}\left(1-\frac1\varepsilon\right)2\int_0^{w/2}\left(\frac12-\frac zL\right)^2dz ,
$$

and so

$$
\frac EA=\frac{\sigma^2}{2\varepsilon_0}\left[\frac L{12}-\left(1-\frac1\varepsilon\right)\left(\frac w4-\frac{w^2}{4L}+\frac{w^3}{12L^2}\right)\right].
$$

Permittivity changes the constant and the decaying terms, while the slope at large $L$ remains that of vacuum, because the added length is vacuum. A finite-difference solution with $\varepsilon=4$ and $w=2$ gives 0.9993 of the vacuum slope between $L=80$ and 160 in the same length unit. The missing 0.0007 is the $1/L$ term.

## Nor do two common alignments of the potential

A charged-defect energy may include a term that shifts the potential reference. For the thin sheet, $\phi(0)=\sigma L/(12\varepsilon_0)$ and

$$
\phi(L/2)=\frac{\sigma L}{\varepsilon_0}\left(\frac1{12}-\frac14+\frac18\right)=-\frac{\sigma L}{24\varepsilon_0}.
$$

Adding $-q\phi(0)$ changes the coefficient of $q^2L/(\varepsilon_0A)$ from $1/24$ to $1/24-2/24=-1/24$. Adding $-q\phi(L/2)$ changes it to $1/24+1/24=1/12$. The first choice reverses the divergence and the second doubles it. A reference plane at $z\approx0.092L$, where $\phi=\sigma L/(24\varepsilon_0)$, would cancel the linear term, but that plane moves with the cell height and marks nothing physical.

## A number for an oxide slab

Consider a defect of charge $+2e$ at the centre of a slab with $w=2$ nm, $\varepsilon=4$ and a square lateral cell of side $a=2$ nm. Its charge is a flat Gaussian disk with standard deviation 0.15 nm in each lateral direction; taking 0.10 or 0.25 nm instead shifts the errors for the 2 nm cell below by about −0.01 or +0.04 eV. This is a continuum electrostatic model, not a density-functional calculation. With $e/\varepsilon_0=18.095$ V nm, the slope is

$$
\frac{q^2}{24\varepsilon_0A}=\frac{4\times18.095}{24\times4.0}\ \text{eV/nm}=0.754\ \text{eV/nm}.
$$

The $1/L$ coefficient from the slab formula is

$$
\frac{4\times18.095}{2\times4.0}\times\frac34\times\frac{2.0^2}{4}=6.79\ \text{eV nm}.
$$

The table gives the error relative to one isolated defect in the same infinite slab, with the lateral cell held fixed.

| Vacuum (nm) | Raw error (eV) | After removing $L$ and $1/L$ terms (eV) |
|---:|---:|---:|
| 2 | −1.00 | −5.71 |
| 4 | 0.10 | −5.56 |
| 8 | 2.74 | −5.48 |
| 16 | 8.50 | −5.44 |
| 32 | 20.40 | −5.43 |

At 4 nm of vacuum the raw energy is nearly right, by accident: a negative lateral error meets a growing positive vacuum error. Someone who distrusts this result and doubles the vacuum makes it worse by 2.6 eV.

The last column does converge with vacuum, but to an energy 5.43 eV too low. Removing the vacuum terms leaves a sheet of defects repeated laterally, which is not an isolated defect.

## The second limit: lateral size

To find how that remainder falls, take the isolated slab and a charge wave of wavevector $k$ on its central plane. Inside the slab write $\phi=\alpha\cosh kz-\beta\sinh kz$ for $z>0$. A wave of unit amplitude fixes $\beta=1/(2\varepsilon_0\varepsilon k)$. Outside, the potential decays as $e^{-kz}$, so at the surface $\varepsilon\phi'=-k\phi$. With $t=\tanh(kw/2)$ this gives $\alpha=\beta(\varepsilon+t)/(1+\varepsilon t)$, and at small $k$

$$
\varepsilon_0\phi(0)=\frac{\varepsilon+t}{2\varepsilon k(1+\varepsilon t)}
=\frac1{2k}-\frac w4\left(\varepsilon-\frac1\varepsilon\right)+O(k).
$$

The energy of an isolated defect integrates this response over $k$. The periodic array instead sums it over the nonzero reciprocal lattice vectors, and the difference has three parts.

- The term $1/(2k)$ gives the potential of a square lattice of point charges in a coplanar background, $S/(4\pi\varepsilon_0a)$. Here $S=4\zeta(\tfrac12)\beta_D(\tfrac12)=-3.9003$, the analytic continuation of $\sum(m^2+n^2)^{-s}$ to $s=\tfrac12$, with $\beta_D(s)=1-3^{-s}+5^{-s}-\dots$. Ewald sums confirm this value.
- The constant term is missing from the sum at $k=0$, which leaves $+\frac{w}{4\varepsilon_0A}(\varepsilon-\frac1\varepsilon)$.
- The planar slab formula contributes $-\frac{w}{4\varepsilon_0A}(1-\frac1\varepsilon)$.

Adding them and multiplying by $q^2/2$,

$$
E_\infty-E_{\rm iso}=\frac{Sq^2}{8\pi\varepsilon_0a}+\frac{q^2w(\varepsilon-1)}{8\varepsilon_0a^2}+O(a^{-3}).
$$

When $a$ doubles from 60 to 120 nm, the computed remainder beyond these two terms falls by a factor of 7.9, close to the 8 expected of $a^{-3}$. The series needs $a\gg\varepsilon w$ and is useless at $a=2$ nm. The directly computed lateral error is −5.43 eV there, −2.16 eV at 4 nm, −1.06 eV at 8 nm and −0.31 eV at 32 nm.

The two limits can also be joined. For point charges in vacuum, up to terms exponentially small in $L/a$,

$$
E=\frac{q^2}{8\pi\varepsilon_0a}\left(\frac{\pi L}{3a}+S\right).
$$

If $L$ and $a$ grow together at fixed shape, this falls as $1/a$. The bracket vanishes at $L/a=-3S/\pi=3.72$, another accidental cancellation.

## When the energy does level off

With excess electrons, a plateau can appear for a bad reason. For a thin slab with $\sigma<0$, the potential difference between slab and mid-vacuum is

$$
|\sigma|L\left(\frac1{12}+\frac1{24}\right)\frac1{\varepsilon_0}=\frac{|\sigma|L}{8\varepsilon_0},
$$

and it pulls electrons outward. If they are bound by energy $I$ relative to the vacuum just outside, leaving pays once $L$ exceeds

$$
L_c=\frac{8\varepsilon_0I}{e|\sigma|}.
$$

Treat the escaped electrons classically. They neutralize the middle of the vacuum and leave a bare background of width $d$ on each side of the slab. The field at distance $x$ from the slab has magnitude $|\sigma|(d-x)/(\varepsilon_0L)$. Its potential drop must equal $I/e$:

$$
\frac{|\sigma|d^2}{2\varepsilon_0L}=\frac Ie
\quad\Rightarrow\quad d=\frac12\sqrt{L_cL}.
$$

The charge left on the slab balances the two bare regions, so its fraction is $2d/L=\sqrt{L_c/L}$. The field energy is $\sigma^2d^3/(3\varepsilon_0L^2)$, which the condition on $d$ turns into $\frac{|\sigma|I}{e}\frac{2d}{3L}$. Adding the cost of the escaped electrons,

$$
\frac EA=\frac{|\sigma|I}{e}\left[\frac{2d}{3L}+1-\frac{2d}L\right]
=\frac{|\sigma|I}{e}\left[1-\frac23\sqrt{\frac{L_c}{L}}\right].
$$

This is bounded. At $L=4L_c$ a direct minimization over the escaped charge gives 0.667 in units of $|\sigma|I/e$, against 1.333 for the bound law, and half of the excess charge has left. The plateau belongs to a slab that is losing its charge to the vacuum. The model omits the kinetic energy of the escaped electrons and assumes that they can reach the vacuum. A calculation may instead stay in the metastable bound state, for instance when its localized basis has no functions in the vacuum, and then the linear growth continues.

For a slab of finite thickness with vacuum $v=L-w$, integrating the field from surface to mid-vacuum gives the drop $|\sigma|v^2/(8\varepsilon_0L)$. For charge $-e$ in the oxide cell and an assumed $I=4$ eV, loss becomes favourable beyond 8.7 nm of vacuum.

## Beside a real oxide

The parameters are roughly those of In₂O₃, with a cubic lattice constant near 1 nm, an electronic permittivity near 4 and a gap near 3 eV. One doubly charged defect per 4 nm² is far denser than a dilute defect population. With 8 nm of vacuum the planar field is 36 MV/cm just outside the slab and up to 11 MV/cm inside. The inner value is around the rough breakdown strength of good oxide films, and within about 0.7 nm of the defect its own local field is larger still. Linear response is therefore strained, most of all near the defect. The planar drop from centre to surface is 1.0 V, below the gap, but this average hides the defect itself: for an isolated defect in the same model, the potential falls by about 5 V from its centre to the surface directly above, which is more than the gap. This drop depends strongly on the assumed width of the charge: it is about 8 V for 0.10 nm and just under 3 V for 0.25 nm. If the ions also respond, with a rough static permittivity of 9, the rise between 16 and 32 nm of vacuum changes only from 11.90 to 11.87 eV, and the lateral error at infinite vacuum from −5.43 to −5.15 eV. The assumption that a device breaks most plainly is the background itself: its compensating charge sits in electrodes, interfaces or other defects, not evenly through empty space. The 0.754 eV/nm is therefore a property of the computational cell, to be removed before the energy is compared with anything measured.

A usable calculation removes the $L$ and $1/L$ terms, confirms that the charge is still on the slab (the $1/L$ coefficient depends on the depth of the defect, and the value above holds only for the central plane), and then treats the lateral size as a separate limit. The remaining values are in the numerical output.

## Numbers as computed

```
Moment formula, largest deviation (dimensionless): 7.6e-06
Dielectric slab slope / vacuum law, L=80 to 160: 0.99930
24 x slope: raw, slab-aligned, mid-vacuum-aligned: 1.000 -1.000 2.000
Square-lattice constant S: -3.900265
Point-charge energy, L/a=1, 3, 6 (q^2/4 pi eps0 a): -1.41865 -0.37934 1.19146
Accidental zero of the energy at L/a: 3.7245
Quantum slab, E(120)-E(60) (hartree/bohr^2): 7.85636e-04
  linear law alone (hartree/bohr^2): 7.85398e-04
  linear plus 1/L law (hartree/bohr^2): 7.85326e-04
Excess electrons, energy in units |sigma| binding/e:
  L/Lc 0.75: minimum 0.2500, bound law 0.2500, lost fraction 0.000
  L/Lc 4.00: minimum 0.6666, bound law 1.3333, lost fraction 0.500
  L/Lc 25.00: minimum 0.8666, bound law 8.3333, lost fraction 0.800
Lateral remainder ratio, a=60 to 120 nm: 7.882
Inputs: a 2.0 nm, w 2.0 nm, q +2 e, eps 4.0, s 0.15 nm
e/eps0 (V nm): 18.0951
Slope of the energy with vacuum (eV/nm): 0.7540
Slope for doubled lateral side (eV/nm): 0.1885
Isolated defect electrostatic energy (eV): 4.9083
Coefficient of the 1/L term (eV nm): 6.7857
Error against isolated defect (eV): raw; less L; less L and 1/L
  vacuum  1.0 nm:  -1.4089  -3.6708  -5.9327
  vacuum  2.0 nm:  -1.0007  -4.0165  -5.7129
  vacuum  4.0 nm:   0.0989  -4.4249  -5.5559
  vacuum  8.0 nm:   2.7428  -4.7969  -5.4754
  vacuum 16.0 nm:   8.5042  -5.0672  -5.4442
  vacuum 32.0 nm:  20.4002  -5.2345  -5.4341
Lateral error left at infinite vacuum (eV):
  a  2.0 nm:  -5.4302
  a  4.0 nm:  -2.1585
  a  8.0 nm:  -1.0557
  a 16.0 nm:  -0.5694
  a 32.0 nm:  -0.3092
Neglected effects, vacuum 8 nm:
  planar field just outside slab (MV/cm): 36.19
  largest planar field inside slab (MV/cm): 11.31
  drop from centre to surface (V): 1.018; rough gap (eV): 3.0
  energy rise, vacuum 16 to 32 nm, eps 4 and 9 (eV): 11.8961 11.8651
  lateral error at infinite vacuum, eps 9 (eV): -5.1471
  q -1 e, binding 4.0 eV: electron loss from vacuum (nm): 8.700
```
